\section*{Why Thick Isolation Oxide Can Fail Thin-Gate CMOS under Ionising Dose}

\section{Charge left in the oxide}

\textbf{Q.} My CMOS chip has a gate oxide only 2 nm thick. After ionising irradiation its supply current climbs, although the transistors seem too thin to charge. Where should I look first?

\textbf{A.} Look at all the oxide that touches silicon, not just the gate oxide. Transistors are separated by trenches filled with SiO$_2$, and this isolation is hundreds of nanometres thick. Let us first count the charge each oxide can hold.

Radiation creates electron--hole pairs in SiO$_2$. Some recombine at once; a fraction $Y$ escapes. The electrons are mobile and leave. The holes move slowly, and with a positive gate they drift towards the silicon, where defects near the interface capture a fraction $f$. If $g$ pairs are created per volume and unit dose, a dose $D$ in an oxide of thickness $t$ leaves a trapped number per area
\begin{equation}
N=fYgDt. \label{N}
\end{equation}
This assumes uniform generation, constant $f$ and $Y$, and a trap layer much thinner than $t$.

For $g$, divide the energy deposited per volume by the energy per pair. One krad is 10 J/kg. With density 2.2 g/cm$^3$ and 17 eV per pair, $g=8.08\times10^{15}$ cm$^{-3}$ per krad. I take $Y=0.2$ and $f=0.3$, rough values for a weak field. At 200 krad a 300 nm oxide then holds
\[
N=0.3\times0.2\times(8.08\times10^{15})\times200\times(3\times10^{-5})
=2.91\times10^{12}\ \mathrm{cm^{-2}} .
\]

\textbf{Q.} How does that charge act on the silicon?

\textbf{A.} Use atomic units in the algebra: $e=\hbar=m_e=4\pi\varepsilon_0=1$. Treat the oxide as planar, with a gate on one side and p-type silicon on the other, and place the trapped charge in a sheet at distance $d$ from the silicon. Let $K_o$ and $K_s$ be the relative permittivities of oxide and silicon. Let $\psi$ be the potential at the silicon surface relative to the bulk; positive $\psi$ lowers the electron energy. Let $V$ be the gate voltage minus the flat-band voltage of the uncharged oxide.

Count fields as positive towards the silicon. If $E_1$ is the field between gate and sheet, and $E_2$ that between sheet and silicon, Gauss's law gives
\begin{equation}
E_2=E_1+\frac{4\pi N}{K_o},\qquad K_oE_2=4\pi N_s,
\end{equation}
where $N_s$ is the net negative charge per area in the silicon. The voltage across the oxide is
\begin{align}
V-\psi&=E_1(t-d)+E_2d
=E_2t-\frac{4\pi N}{K_o}(t-d)\nonumber\\
&=\frac{4\pi}{K_o}\left[N_st-N(t-d)\right].
\end{align}
Solving for $N_s$,
\begin{equation}
N_s=\frac{K_o(V-\psi)}{4\pi t}+N\left(1-\frac dt\right). \label{balance}
\end{equation}
To keep the silicon in the same state, $\psi$ and $N_s$ must stay fixed. The gate voltage must then change by
\begin{equation}
\Delta V=-\frac{4\pi N(t-d)}{K_o}
=-\frac{4\pi fYgD\,t(t-d)}{K_o}. \label{shift}
\end{equation}
For $t\gg d$ the shift grows as $t^2$: one factor $t$ counts the holes, the other is their lever arm from the gate.

An explicit calculation of holes drifting through a 10 nm trap layer gives a power of 2.05 between 150 and 300 nm. The excess over 2 has two nearly equal sources, both due to the fixed layer thickness: the factor $1-d/t$, and the holes born inside the layer, which cross only part of it.

\section{The gate oxide}

\textbf{Q.} What does this give for my 2 nm gate oxide?

\textbf{A.} Take a worst case for trapping: every hole escapes, every hole is caught, and all sit at the silicon interface, so $Y=f=1$ and $d=0$. At 200 krad this gives $N=3.23\times10^{11}$ cm$^{-2}$. In laboratory units the factor $4\pi$ becomes $e/\varepsilon_0=1.81\times10^{-6}$ V\,cm, so
\[
\Delta V=-\frac{(1.81\times10^{-6})(3.23\times10^{11})(2\times10^{-7})}{3.9}
=-0.030\ \mathrm{V}.
\]
The main transistor, 1000 nm wide and 500 nm long with channel doping $10^{18}$ cm$^{-3}$, has a threshold voltage of 0.24 V before irradiation. Its calculated off-current rises from $5.8\times10^{-11}$ to $1.5\times10^{-10}$ A, a factor of 2.6.

\textbf{Q.} Would the holes really stay in so thin a film?

\textbf{A.} Hardly. Electrons tunnel in and neutralise them. Under a constant barrier $B$, an electron of mass $m$ has a wave function obeying $\chi''=2mB\chi$. It decays as $e^{-\beta x}$ with $\beta=\sqrt{2mB}$, and the tunnelling rate follows $|\chi|^2$. If $\tau_0$ is the emptying time at the interface, a hole at depth $x$ survives for a time $\tau$ with probability
\begin{equation}
P=\exp\left[-\frac{\tau}{\tau_0}e^{-2\beta x}\right].
\end{equation}
The edge of the emptied region lies where the exponent is $-1$:
\begin{equation}
x_\tau=\frac{1}{2\beta}\ln\frac{\tau}{\tau_0}.
\end{equation}
With rough values $B=3.1$ eV, $m=0.5$ and $\tau_0=10^{-13}$ s, $2\beta=12.8$ nm$^{-1}$. A hole in the middle of the gate oxide is 1 nm from either electrode. Tunnelling from one of them alone empties it in about $3.5\times10^{-8}$ s, and from both in half that time. After $10^5$ s the front reaches 3.25 nm. That spans the gate oxide but only the edge of a 300 nm oxide. The barrier used here is that for conduction electrons; valence electrons of p-type silicon meet about 4.2 eV, which would put the front near 2.8 nm.

\section{Inversion beside the isolation}

\textbf{Q.} When does the charge in the thick oxide turn p-type silicon into a conductor for electrons?

\textbf{A.} We need the charge that silicon holds at a given bending. Let $A$ be the acceptor density, $T$ the thermal energy, $n_i$ the intrinsic density and $n_0=n_i^2/A$. A drain voltage separates the electron and hole quasi-Fermi levels by $v$. With Boltzmann statistics, and $n_0$ neglected beside $A$ in the bulk, Poisson's equation is
\begin{equation}
K_s\psi''=-4\pi\left[Ae^{-\psi/T}-A-n_0e^{(\psi-v)/T}\right].
\end{equation}
Multiply by $\psi'$; the left side becomes $\tfrac12K_s(\psi'^2)'$. Integrate from the bulk, where $\psi=\psi'=0$, to the surface. With $u=\psi/T$ there and $F=|\psi'|$,
\begin{equation}
\frac{K_sF^2}{2}=4\pi T\left[A(e^{-u}+u-1)+n_0e^{-v/T}(e^u-1)\right].
\end{equation}
Since $K_sF=4\pi N_s$ for positive bending,
\begin{equation}
N_s^2=\frac{K_sT}{2\pi}\left[A(e^{-u}+u-1)+n_0e^{-v/T}(e^u-1)\right]. \label{si}
\end{equation}

Define inversion as a surface electron density equal to $A$ at $v=0$. From $n_0e^u=A$ we get $e^u=(A/n_i)^2$, hence
\begin{equation}
\psi=2\phi_F,\qquad \phi_F=T\ln(A/n_i).
\end{equation}
The second term in the bracket of (\ref{si}) is then $A-n_0$, which cancels the $-A$ of the first. Dropping the tiny $Ae^{-u}$ and $n_0$ leaves $Au$, so $N_s=\sqrt{K_sA\phi_F/\pi}$. Equation (\ref{balance}) gives the threshold
\begin{equation}
N_{th}\left(1-\frac dt\right)=\sqrt{\frac{K_sA\phi_F}{\pi}}
+\frac{K_o(2\phi_F-V)}{4\pi t},\qquad
D_{th}=\frac{N_{th}}{fYgt}. \label{threshold}
\end{equation}
In a thick oxide the last term of the first equation is small: nearly all field lines from the trapped charge end in the silicon. The criterion is then a number of charges per area, so at fixed $f$ and $Y$, $D_{th}$ falls roughly as $1/t$, not as $1/t^2$.

\textbf{Q.} Put numbers to it.

\textbf{A.} Take $t=300$ nm, $d=5$ nm, $A=3\times10^{17}$ cm$^{-3}$ and 300 K. For silicon I use $n_i=10^{10}$ cm$^{-3}$, $K_s=11.7$ and a gap of 1.12 eV. Then $2\phi_F=0.890$ eV. The gate is n$^+$ silicon, whose Fermi level lies at the conduction-band edge, half a gap plus $\phi_F$ above that of the p-type silicon. At zero gate voltage this gives $V=0.56+0.445=1.005$ V. The square root in (\ref{threshold}) is $1.858\times10^{12}$ cm$^{-2}$, and the gate term is
\[
\frac{3.9\,(0.890-1.005)}{(1.81\times10^{-6})(3\times10^{-5})}
\approx-0.008\times10^{12}\ \mathrm{cm^{-2}}.
\]
Dividing the sum by $1-5/300$ gives $N_{th}=1.88\times10^{12}$ cm$^{-2}$, and
\[
D_{th}=\frac{1.88\times10^{12}}{0.06\,(8.08\times10^{15})(3\times10^{-5})}
\approx129\ \mathrm{krad}=1.29\ \mathrm{kGy}.
\]
A finite-difference solution of Poisson's equation through oxide and silicon, with this charge, gives a surface bending of 0.890 eV, as required.

\section{The leakage path}

\textbf{Q.} Why does an inverted strip beside a trench matter to the transistor?

\textbf{A.} The trench wall runs from the n-type source to the n-type drain. An electron layer on it joins them, in parallel with the main channel. A similar layer under the trench can join n-type regions of neighbouring devices.

For a strip of width $w$, length $L$ and mobility $\mu$, drift and diffusion together give $I=\mu wN_i\,dv/dy$, where $N_i$ is the electron number per area. As $I$ is the same at every $y$, integration from source to drain gives
\begin{equation}
I=\mu\frac wL\int_0^{V_D}N_i(v)\,dv .
\end{equation}
Here $N_i=N_s-N_d$, with the depletion charge $N_d$ found by keeping only the $A$ term in (\ref{si}). This treats the electron layer as thin. In laboratory units $I$ gains a factor $e$.

I use two walls, each 100 nm high and 500 nm long, so $w/L=0.4$, with $\mu=300$ cm$^2$/Vs and $V_D=1.2$ V. The main gate, positive during irradiation, is at 0 V when the current is read. Junction leakage is left out; in a real device it would hide the smallest currents below.

\begin{center}
\begin{tabular}{cccc}
dose (krad) & $N$ (cm$^{-2}$) & $\psi$ (eV) & edge $I$ (A)\\
0 & 0 & 0.009 & $<10^{-21}$\\
50 & $7.3\times10^{11}$ & 0.180 & $4\times10^{-20}$\\
100 & $1.45\times10^{12}$ & 0.576 & $9\times10^{-14}$\\
150 & $2.18\times10^{12}$ & 0.950 & $7\times10^{-7}$\\
200 & $2.91\times10^{12}$ & 0.988 & $9\times10^{-6}$
\end{tabular}
\end{center}

\textbf{Q.} Why is the rise so sudden?

\textbf{A.} Below threshold the silicon answers the charge mainly with fixed acceptors. For $u\gg1$, (\ref{si}) reduces to
\begin{equation}
\psi\simeq T+\frac{2\pi N_s^2}{K_sA}.
\end{equation}
The bending grows as the square of the charge, and the electron density as $e^{\psi/T}$. Above threshold a small extra bending supplies many electrons, so $\psi$ nearly stops and most added positive charge is matched by mobile electrons.

At 200 krad, (\ref{balance}) gives $N_s\simeq2.86\times10^{12}$ cm$^{-2}$ at the source, of which about $1.93\times10^{12}$ is depletion charge. That leaves $N_i\simeq0.93\times10^{12}$ cm$^{-2}$. Towards the drain the depletion charge grows, and $N_i$ nearly vanishes at $v\simeq1.05$ V. A triangular estimate of the integral gives
\[
I\simeq(1.6\times10^{-19})(300)(0.4)\,\tfrac12(0.93\times10^{12})(1.05)
\simeq9\times10^{-6}\ \mathrm{A},
\]
in line with the full integral. This is some 60\,000 times the irradiated main channel's off-current. A million such transistors, all off with 1.2 V on their drains, would draw about 9 A.

\textbf{Q.} Can the gate turn the edge off?

\textbf{A.} Not within the supply voltage in this model. Cancelling the whole effect of the charge at 200 krad takes $-39.8$ V, from (\ref{shift}). Merely returning to threshold means offsetting $N-N_{th}=1.03\times10^{12}$ cm$^{-2}$, which takes about $-14$ V, far more than the 2 nm oxide under the same gate could survive. Even then the edge is not off: at threshold it still carries about $2\times10^{-8}$ A.

\section{Controls and limits}

\textbf{Q.} What would convince me that this is the cause?

\textbf{A.} Change one ingredient at a time. Put n-type silicon of the same doping beside the oxide at 200 krad, with $V=0$: the surface hole density falls to about 0.01 of its bulk value (0.012 with Boltzmann statistics, 0.010 with Fermi--Dirac statistics, since the accumulated electrons are nearly degenerate). The positive charge repels the carriers that would form a p-channel leak. Raise the p doping to $10^{18}$ cm$^{-3}$, with thickness and trapping fixed, and the threshold dose rises to 245 krad, close to the $\sqrt A$ scaling. Thin the isolation to 100 nm, with the other inputs fixed, and it becomes 398 krad.

A ring-shaped gate that encloses the drain removes the wall joining source to drain. It does not by itself block a path under the trench between devices.

\textbf{Q.} How far should I trust 129 krad for a real chip?

\textbf{A.} As a scale. The 2 nm gate oxide and 300 nm isolation roughly match a 130 nm process; the 500 nm channel is deliberately longer than its minimum. Leakage near 100 krad is a plausible rough size for a susceptible process, but trapping varies greatly between oxides. The planar geometry is also broken at a trench wall: the gate lies close to the top corner and far from the bottom. The 100 nm result shows the effect of a shorter oxide path at fixed $Y$ only. At the same gate voltage the shorter path has about three times the field and so a larger $Y$, which cancels much of that gain.

The assumption of constant $Y$ is weak too. With 1.2 V on the gate during irradiation, the field collecting holes falls from 0.073 to 0.018 MV/cm by 200 krad, and would reverse near 349 krad. With the gate held at 0 V during irradiation it would reverse near 107 krad, before the threshold is reached, so the figure of 129 krad applies to a gate that is positive while the dose is received. Escape from recombination falls with the field. If the mean $Y$ were halved, $D_{th}$ would double. $Y$ also depends on the radiation. With rough empirical laws $Y=[E/(E+E_0)]^p$, taking $E_0=0.55$ MV/cm, $p=0.7$ for gamma rays and $E_0=1.35$ MV/cm, $p=0.9$ for 10 keV X-rays, and 1.2 V on the gate, the threshold is about 150 and 520 krad at 300 nm, and about 250 and 680 krad at 100 nm.

Tunnelling matters even in the thick oxide, because its traps lie near the silicon. If the 3.25 nm front empties that part of a uniformly filled 10 nm layer after irradiation, the threshold becomes 193 krad. A dose of 200 krad is then barely past threshold, and the tabulated current is far too high. Trap filling acts the same way: with $N_t$ empty traps per area, each of cross-section $\sigma$, a hole crossing the layer is caught with probability $f=1-e^{-\sigma N_t}$. For $f=0.3$ and an assumed $\sigma=3\times10^{-14}$ cm$^2$, $N_t=1.2\times10^{13}$ cm$^{-2}$, of which the linear law fills 24\% by 200 krad. Averaged over the exposure, about half that fraction is already full, so the linear law overstates $N$ by roughly a tenth. At threshold the Fermi level at the surface lies $\phi_F$ above midgap. Interface traps holding electrons over that range, at an assumed $5\times10^{11}$ cm$^{-2}$eV$^{-1}$, would offset about 12\% of $N_{th}$.

\textbf{Q.} And the semiconductor approximations?

\textbf{A.} They move the threshold less. Quantum confinement, estimated by adding the lowest level of a triangular well to the required bending, gives 135 krad for mass 0.916 and 139 krad for mass 0.19. These bracket the mass of the lowest level, which depends on the crystal orientation of the wall: 0.916 for (100), 0.315 for (110), 0.258 for (111). Adding the whole level overstates the shift; matching the classical electron sheet with all levels of the well gives 133 to 134 krad. Operation at 400 K, with the gap held at 1.12 eV, gives 121 krad. At 200 krad the surface electrons are partly degenerate. This raises the Fermi level by 4 meV at fixed surface density, and the self-consistent bending by only 2 meV. The oxide field at the silicon is 1.3 MV/cm, well below a breakdown field of roughly 10 MV/cm.

The current is less secure. The low-field drift speed averaged along the strip, $\mu V_D/L$, is 0.72 of a rough saturation speed $v_s=10^7$ cm/s. Locally it is 0.31 of $v_s$ at the source and exceeds $v_s$ near the drain, where $N_i$ is small. The simple law $\mu E/(1+\mu E/v_s)$ for the speed lowers the 200 krad current by about a third. The drain depletion width, 95 nm, is small beside 500 nm but not beside a minimum-length channel, where the long-channel formula would fail.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Isolation / gate oxide: 300 / 2 nm
Trap layer, sheet distance: 10, 5 nm
Doping sidewall, channel: 3.0e+17, 1.0e+18 cm^-3
Relative permittivity SiO2, Si: 3.9, 11.7
Temperature 300 K, thermal energy 0.02585 eV
Intrinsic density 1.0e+10 cm^-3, gap 1.12 eV
Energy per pair 17 eV, oxide density 2.2 g/cm^3
Escape fraction 0.2, capture fraction 0.3
Pairs generated: 8.077e+15 cm^-3 per krad
Mobility 300 cm^2/Vs, drain voltage 1.2 V
Length, width, edge height: 500, 1000, 100 nm
Capture model: N/(fYgDt) = 0.984
Capture model: centroid 5.26 nm from silicon
Thickness power of shift, 150 to 300 nm: 2.049
Sidewall phi_F 0.4451 eV, 2phi_F 0.8902 eV
Sidewall V at zero gate voltage: 1.0051 V
Depletion sheet at threshold: 1.858e+12 cm^-2
Threshold trapped sheet: 1.881e+12 cm^-2
Threshold dose: 129.4 krad = 1.29 kGy
Poisson bending at threshold: 0.8902 eV
  0 krad: N 0.00e+00 cm^-2, psi 0.009 eV, edge I 1.55e-22 A
 50 krad: N 7.27e+11 cm^-2, psi 0.180 eV, edge I 3.82e-20 A
100 krad: N 1.45e+12 cm^-2, psi 0.576 eV, edge I 8.90e-14 A
150 krad: N 2.18e+12 cm^-2, psi 0.950 eV, edge I 7.14e-07 A
200 krad: N 2.91e+12 cm^-2, psi 0.988 eV, edge I 9.18e-06 A
Resistor-chain current at 200 krad: 9.17e-06 A
Edge current of 1e6 such transistors, 200 krad: 9.18e+00 A
Isolation shift at 200 krad: -39.8 V
Gate worst-case sheet at 200 krad: 3.23e+11 cm^-2
Gate worst-case shift at 200 krad: -30.0 mV
Main threshold voltage before dose: 0.242 V
Main off-current before, after: 5.80e-11, 1.50e-10 A
n-type control: surface/bulk holes 1.2e-02
Threshold dose with channel doping: 245 krad
Threshold dose with 100 nm isolation: 398 krad
Tunnel barrier 3.1 eV, mass 0.5, tau0 1e-13 s
Tunnel decay 2 beta: 12.76 nm^-1
Depth emptied after 1e+05 s: 3.25 nm
Emptying time at middle of gate oxide: 3.5e-08 s
Threshold dose after tunnelling loss: 193 krad
Collecting field, gate 1.2 V, 0 krad: 0.0728 MV/cm
Collecting field, gate 1.2 V, 200 krad: 0.0180 MV/cm
Collecting field reverses at: 349 krad
Trap sheet 1.2e+13 cm^-2 (cross-section 3e-14 cm^2)
Linear-law trap filling at 200 krad: 24 %
Interface traps (5e11 /cm^2 eV): 12 % of N_th
Confinement, mass 0.916: 0.076 eV, dose 135 krad
Confinement, mass 0.19: 0.128 eV, dose 139 krad
Surface electrons/band density, 200 krad: 0.48
Degeneracy energy correction: 4.3 meV
Threshold dose at 400 K: 121 krad
Oxide field at silicon, 200 krad: 1.33 MV/cm (breakdown ~10)
Low-field drift speed / 1e7 cm/s: 0.72
Drain-end depletion width: 95 nm
\end{verbatim}
